**An ac probe on a self-heated resistor: three times or once**

The program tests the relation (Z − R0)/δR = 1 + 2/(1 − b + iωτ). Here Z is the voltage-to-current ratio at the probe's angular frequency ω, R0 the unheated resistance, δR the change caused by the dc current alone, b the electrothermal feedback and τ the thermal time. It integrates the nonlinear heat balance to a periodic state and asserts agreement with the formula for weak, strong and negative feedback, and under voltage drive. Further assertions cover outside heating, a finite probe, heat loss as the fourth power of the temperature rise above the bath, and heat stored in the supports. For a model microheater with a dc rise of 5.05 K and δR = 20.2 ohm, the in-phase reading falls from 3.02 δR at 0.2 Hz to 1.00 δR at 500 Hz. With outside heating and no dc current in the resistor, the reading is one at all three frequencies tried, in units of the resistance change caused by that heating. The output also sizes the neglected effects, the largest at the dc current of 25 µA being a change of −0.10 in the reading near the thermal corner, due to heat stored in the supports.

## Numerical verification

```python
"""
Result under test: a small ac probe on a dc-heated resistor reads
    (Z - R0)/dR = 1 + 2/(1 - b + i*omega*tau)
Z: complex ratio of voltage to current at the probe frequency (exp(+i omega t))
R0: resistance without heating; R = R0*(1 + alpha*theta), theta: rise above bath
dR: resistance change caused by the dc current alone
b = alpha*R0*I0**2/G: feedback; G: heat loss per kelvin; C: heat capacity
tau = C/G. The reading tends to 3 (slow, small b) and to 1 (fast, any b).
"""
import math
import numpy as np
from scipy.constants import Stefan_Boltzmann
from scipy.optimize import brentq


def reading_formula(omega_tau, feedback):
    return 1 + 2 / (1 - feedback + 1j * omega_tau)


def simulate(resistance, loss, capacity, dc, ac, omega, relax, start,
             voltage_drive=False, outside_power=0.0):
    """Integrate the full heat balance over one period, closed on itself.
    Returns V1/I1 and theta1/I1 from the Fourier components at omega."""
    period = 2 * math.pi / omega
    steps = max(400, int(period / (0.08 * relax)))
    dt = period / steps

    def rate(t, theta):
        drive = dc + ac * math.cos(omega * t)
        res = resistance(theta)
        power = drive * drive / res if voltage_drive else drive * drive * res
        return (power + outside_power - loss(theta)) / capacity

    def run(theta):
        record = np.empty(steps)
        for n in range(steps):
            record[n] = theta
            t = n * dt
            k1 = rate(t, theta)
            k2 = rate(t + dt / 2, theta + dt * k1 / 2)
            k3 = rate(t + dt / 2, theta + dt * k2 / 2)
            k4 = rate(t + dt, theta + dt * k3)
            theta += dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        return theta, record

    old = start
    miss_old = run(old)[0] - old
    new = start * 1.001
    for _ in range(15):
        end, record = run(new)
        miss = end - new
        if abs(miss) < 1e-12 * abs(start) or miss == miss_old:
            break
        old, new, miss_old = (new, new - miss * (new - old) / (miss - miss_old),
                              miss)
    else:
        raise RuntimeError("periodic state not found")
    times = np.arange(steps) * dt
    drive = dc + ac * np.cos(omega * times)
    res = resistance(record)
    current = drive / res if voltage_drive else drive
    wave = np.exp(-1j * omega * times)
    current_1 = np.mean(current * wave)
    return (np.mean(current * res * wave) / current_1,
            np.mean(record * wave) / current_1)


# Scaled tests: R0 = G = C = I0 = 1, so alpha equals the feedback b.
for b in (0.01, 0.3, -0.3):
    theta_dc = 1 / (1 - b)
    for x in (0.02, 1.0, 50.0):
        z, _ = simulate(lambda th: 1 + b * th, lambda th: th, 1.0,
                        1.0, 1e-3, x, 1.0, theta_dc)
        assert abs((z - 1) / (b * theta_dc) - reading_formula(x, b)) < 1e-4

# Voltage drive gives the same impedance as current drive.
b = 0.3
theta_dc = 1 / (1 - b)
volts_dc = 1 + b * theta_dc
for x in (0.05, 1.0, 50.0):
    z, _ = simulate(lambda th: 1 + b * th, lambda th: th, 1.0, volts_dc,
                    1e-3 * volts_dc, x, 0.7, theta_dc, voltage_drive=True)
    assert abs((z - 1) / (b * theta_dc) - reading_formula(x, b)) < 1e-4

# Outside heating without dc current: one at every frequency.
outside_readings = []
for x in (0.02, 1.0, 50.0):
    z, _ = simulate(lambda th: 1 + 0.01 * th, lambda th: th, 1.0,
                    0.0, 1e-3, x, 1.0, 1.0, outside_power=1.0)
    outside_readings.append(((z - 1) / 0.01).real)
    assert abs((z - 1) / 0.01 - 1) < 1e-4

# Finite probe at very small feedback.
a, b = 0.5, 1e-5
for x in (0.02, 1.0, 50.0):
    z, _ = simulate(lambda th: 1 + b * th, lambda th: th, 1.0,
                    1.0, a, x, 1.0, 1.0)
    expected = (1 + 2 / (1 + 1j * x) + a**2 / 2
                + a**2 / 4 / (1 + 2j * x))
    assert abs((z - 1) / b - expected) < 1e-4

# Loss as the fourth power of the rise above the bath (radiation only in the
# limit of a bath far colder than the heater): slow reading 1.5, fast still 1.
quartic = []
for x, target in ((0.02, 1.5), (100.0, 1.0)):
    z, _ = simulate(lambda th: 1 + 1e-4 * th, lambda th: th**4, 4.0,
                    1.0, 1e-3, x, 1.0, 1.0)
    quartic.append(((z - 1) / 1e-4).real)
    assert abs(quartic[-1] - target) < 2e-3

# Worked example, rough typical values, SI units.
R0, alpha, G, C = 2000.0, 0.002, 0.25e-6, 5e-9
I0, probe, bath = 25e-6, 1e-6, 300.0
tau = C / G
b = alpha * R0 * I0**2 / G
corner = 1 / (2 * math.pi * tau)


def linear_res(th):
    return R0 * (1 + alpha * th)


def linear_loss(th):
    return G * th


def static_rise(current, res, loss):
    return brentq(lambda th: loss(th) - current**2 * res(th), 0.0, 250.0,
                  xtol=1e-13, rtol=1e-13)


theta0 = static_rise(I0, linear_res, linear_loss)
dR = linear_res(theta0) - R0
assert abs(dR / (b * R0 / (1 - b)) - 1) < 1e-9

print(f"Inputs: R0 = {R0:.0f} ohm, alpha = {alpha:.4f} 1/K, bath = {bath:.0f} K")
print(f"Inputs: G = {G*1e6:.2f} uW/K, C = {C*1e9:.1f} nJ/K")
print(f"Inputs: dc current = {I0*1e6:.0f} uA, probe amplitude = {probe*1e6:.0f} uA")
print(f"Thermal time tau = {tau*1e3:.1f} ms, corner frequency = {corner:.2f} Hz")
print(f"Feedback b = {b:.4f}")
print(f"Dc temperature rise = {theta0:.3f} K, dR = {dR:.3f} ohm")
print(f"Dc power = {I0**2*linear_res(theta0)*1e6:.4f} uW")
print(f"Slow limit (3-b)/(1-b) = {(3-b)/(1-b):.4f}")

print("Readings (Z-R0)/dR: formula in-phase, quadrature; simulated in-phase")
for f in (0.2, 1.0, corner, 50.0, 500.0):
    omega = 2 * math.pi * f
    z, swing = simulate(linear_res, linear_loss, C, I0, probe, omega, tau, theta0)
    simulated = (z - R0) / dR
    formula = reading_formula(omega * tau, b)
    # tolerance covers the finite probe, of order (probe/I0)**2
    assert abs(simulated - formula) < 4e-3
    print(f"  {f:7.2f} Hz: {formula.real:.4f}, {formula.imag:.4f}; "
          f"{simulated.real:.4f}")
    if f in (0.2, 500.0):
        swing_formula = 2 * I0 * linear_res(theta0) / (
            G * (1 - b + 1j * omega * tau))
        assert abs(swing / swing_formula - 1) < 4e-3
        own = probe * dR
        carried = (I0 * alpha * R0 * swing_formula * probe).real
        assert abs((own + carried) / (probe * (z.real - R0)) - 1) < 4e-3
        print(f"    in-phase excess = {formula.real*dR:.3f} ohm, "
              f"apparent rise = {formula.real*dR/(alpha*R0):.3f} K")
        print(f"    temperature swing amplitude = {abs(swing_formula)*probe:.5f} K")
        print(f"    probe current x dR = {own*1e6:.3f} uV, "
              f"dc current x swing of R = {carried*1e6:.3f} uV")

print("Controls (scaled model)")
print("  outside heating, slow/middle/fast reading = "
      + ", ".join(f"{v:.4f}" for v in outside_readings))
print(f"  loss as fourth power of rise above bath, slow and fast reading = "
      f"{quartic[0]:.4f}, {quartic[1]:.4f}")


# Neglected effects.
def slow_reading(current, res, loss):
    """1 + d ln(dR)/d ln(I), from the static heat balance alone."""
    h = 1e-4
    up, down = [math.log(res(static_rise(current * math.exp(s), res, loss)) / R0 - 1)
                for s in (h, -h)]
    return 1 + (up - down) / (2 * h)


side, thick = 50e-6, 1e-6
support_length, support_width, supports = 100e-6, 2e-6, 4
conductivity, heat_per_volume = 3.0, 2e6
area = 2 * side**2
G_rad = 4 * Stefan_Boltzmann * bath**3 * area
curvature = -6e-7


def radiating_loss(th):
    return ((G - G_rad) * th
            + Stefan_Boltzmann * area * ((bath + th)**4 - bath**4))


def warming_support_loss(th):
    return G * th * (1 + th / (2 * bath))


def curved_res(th):
    return R0 * (1 + alpha * th + curvature * th**2)


ideal = slow_reading(I0, linear_res, linear_loss)
assert abs(ideal - (3 - b) / (1 - b)) < 1e-5


# The slope law against the time-domain run, all nonlinearities, strong heating.
def full_loss(th):
    return radiating_loss(th) + G * th**2 / (2 * bath)


hot = 3 * I0
hot_rise = static_rise(hot, curved_res, full_loss)
z, _ = simulate(curved_res, full_loss, C, hot, 1e-3 * hot, 0.02 / tau, tau, hot_rise)
hot_reading = ((z - R0) / (curved_res(hot_rise) - R0)).real
assert abs(hot_reading - slow_reading(hot, curved_res, full_loss)) < 3e-3

ratio = probe / I0
print("Neglected or small effects on the slow reading")
print(f"  feedback: {ideal-3:+.4f}")
print(f"  finite probe: slow {0.75*ratio**2:+.5f}, fast {0.5*ratio**2:+.5f}")
print(f"  black-face radiation: share of G = {G_rad/G:.3f}, shift = "
      f"{slow_reading(I0, linear_res, radiating_loss)-ideal:+.4f}")
print(f"  support conductivity proportional to T, supports taken to carry all of G: "
      f"{slow_reading(I0, linear_res, warming_support_loss)-ideal:+.4f}")
print(f"  curvature of R(T), {curvature*1e6:.1f}e-6 1/K^2: "
      f"{slow_reading(I0, curved_res, linear_loss)-ideal:+.4f}")
print(f"  all three at {hot*1e6:.0f} uA: rise = {hot_rise:.1f} K, "
      f"reading = {hot_reading:.3f}")

# Heat stored in the supports: closed form against a chain of cells.
C_support = supports * support_length * support_width * thick * heat_per_volume


def response_with_supports(omega):
    q = np.sqrt(1j * omega * C_support / G)
    return G / (G * q / np.tanh(q) + 1j * omega * C)


def response_of_chain(omega, cells=300):
    links = np.full(cells + 1, G * cells)
    links[0] = links[-1] = 2 * G * cells
    matrix = np.zeros((cells + 1, cells + 1), complex)
    for j in range(cells + 1):
        store = C if j == 0 else C_support / cells
        matrix[j, j] = 1j * omega * store + links[j] + (links[j - 1] if j else 0)
        if j < cells:
            matrix[j, j + 1] = matrix[j + 1, j] = -links[j]
    source = np.zeros(cells + 1)
    source[0] = G
    return np.linalg.solve(matrix, source)[0]


for f in (0.2, corner, 500.0):
    w = 2 * math.pi * f
    assert abs(response_of_chain(w) / response_with_supports(w) - 1) < 1e-3

omegas = 2 * math.pi * np.logspace(-2, 4, 2000)
change = 2 * (response_with_supports(omegas) - 1 / (1 + 1j * omegas * tau)).real
worst = np.argmax(abs(change))
fast = 1 + 2 * response_with_supports(2 * math.pi * 500).real
slow = 1 + 2 * response_with_supports(2 * math.pi * 0.01).real
assert abs(slow - 3) < 1e-3 and abs(fast - 1) < 1e-2
inner_time = side**2 * heat_per_volume / (math.pi**2 * conductivity)
G_shape = supports * conductivity * support_width * thick / support_length
C_shape = side**2 * thick * heat_per_volume
print("Device shape and heat storage")
print(f"  island {side*1e6:.0f} x {side*1e6:.0f} x {thick*1e6:.0f} um, {supports} "
      f"supports {support_length*1e6:.0f} x {support_width*1e6:.0f} x "
      f"{thick*1e6:.0f} um")
print(f"  rough conductivity = {conductivity:.1f} W/(m K), "
      f"heat capacity = {heat_per_volume/1e6:.1f} J/(cm^3 K)")
print(f"  from shape: support G = {G_shape*1e6:.2f} uW/K, "
      f"island C = {C_shape*1e9:.1f} nJ/K")
print(f"  support heat capacity = {C_support*1e9:.2f} nJ/K")
print(f"  largest change of in-phase reading = {change[worst]:+.3f} at "
      f"{omegas[worst]/(2*math.pi):.1f} Hz")
print(f"  with supports, without feedback: reading at 0.01 Hz = {slow:.4f}, at 500 Hz = {fast:.4f}")
print(f"  temperature evening-out time inside island = {inner_time*1e3:.3f} ms")

# Cable capacitance across the resistor and the usable fast window.
cable = 100e-12
R_hot = linear_res(theta0)
x_cable = 2 * math.pi * 500 * R_hot * cable
shunted = R_hot / (1 + 1j * x_cable)
lower = math.sqrt(200 * (1 - b) - (1 - b)**2) / (2 * math.pi * tau)
assert abs(reading_formula(2 * math.pi * lower * tau, b).real - 1.01) < 1e-9
upper = brentq(lambda f: R_hot - (R_hot / (1 + 2j * math.pi * f * R_hot * cable)).real
               - 0.01 * dR, 1.0, 1e6)
assert lower < 500 < upper
print(f"Cable {cable*1e12:.0f} pF across a constant hot resistance at 500 Hz: in-phase shift = "
      f"{shunted.real-R_hot:.5f} ohm, quadrature = {shunted.imag:.3f} ohm")
print(f"Thermal quadrature at 500 Hz = "
      f"{reading_formula(2*math.pi*500*tau, b).imag*dR:.3f} ohm")
print(f"Window for reading dR within 1 percent, without heat stored in the supports, cable across a constant hot resistance = {lower:.0f} Hz to "
      f"{upper/1e3:.2f} kHz")
print("all good")
```

Running it gives:

```
Inputs: R0 = 2000 ohm, alpha = 0.0020 1/K, bath = 300 K
Inputs: G = 0.25 uW/K, C = 5.0 nJ/K
Inputs: dc current = 25 uA, probe amplitude = 1 uA
Thermal time tau = 20.0 ms, corner frequency = 7.96 Hz
Feedback b = 0.0100
Dc temperature rise = 5.051 K, dR = 20.202 ohm
Dc power = 1.2626 uW
Slow limit (3-b)/(1-b) = 3.0202
Readings (Z-R0)/dR: formula in-phase, quadrature; simulated in-phase
     0.20 Hz: 3.0189, -0.0513; 3.0202
    in-phase excess = 60.988 ohm, apparent rise = 15.247 K
    temperature swing amplitude = 0.40799 K
    probe current x dR = 20.202 uV, dc current x swing of R = 40.786 uV
     1.00 Hz: 2.9882, -0.2524; 2.9895
     7.96 Hz: 1.9999, -1.0100; 2.0009
    50.00 Hz: 1.0489, -0.3106; 1.0498
   500.00 Hz: 1.0005, -0.0318; 1.0013
    in-phase excess = 20.212 ohm, apparent rise = 5.053 K
    temperature swing amplitude = 0.00643 K
    probe current x dR = 20.202 uV, dc current x swing of R = 0.010 uV
Controls (scaled model)
  outside heating, slow/middle/fast reading = 1.0000, 1.0000, 1.0000
  loss as fourth power of rise above bath, slow and fast reading = 1.4999, 1.0001
Neglected or small effects on the slow reading
  feedback: +0.0202
  finite probe: slow +0.00120, fast +0.00080
  black-face radiation: share of G = 0.122, shift = -0.0065
  support conductivity proportional to T, supports taken to carry all of G: -0.0169
  curvature of R(T), -0.6e-6 1/K^2: -0.0031
  all three at 75 uA: rise = 44.3 K, reading = 2.939
Device shape and heat storage
  island 50 x 50 x 1 um, 4 supports 100 x 2 x 1 um
  rough conductivity = 3.0 W/(m K), heat capacity = 2.0 J/(cm^3 K)
  from shape: support G = 0.24 uW/K, island C = 5.0 nJ/K
  support heat capacity = 1.60 nJ/K
  largest change of in-phase reading = -0.101 at 7.5 Hz
  with supports, without feedback: reading at 0.01 Hz = 3.0000, at 500 Hz = 1.0015
  temperature evening-out time inside island = 0.169 ms
Cable 100 pF across a constant hot resistance at 500 Hz: in-phase shift = -0.00081 ohm, quadrature = -1.282 ohm
Thermal quadrature at 500 Hz = -0.643 ohm
Window for reading dR within 1 percent, without heat stored in the supports, cable across a constant hot resistance = 112 Hz to 7.88 kHz
all good
```
